# Projecting second-variation spinors onto j in a muffin-tin sphere: a program that tests the result

```python
# Result under test (hbar = 1): P+ = (L.S + (l+1)/2)/(l+1/2) projects onto
# j = l+1/2, and the charge of a spinor in a muffin-tin sphere with that j is
#   q+ = { sum_m [(l+1+m) N_m,up + (l+1-m) N_m,dn]
#          + 2 Re sum_m sqrt((l-m)(l+m+1)) C_m } / (2l+1),
# N_m,s: charge in channel (m,s); C_m: radial overlap of (m,up) with (m+1,dn).
# The spinors come from a small LAPW calculation followed by second variation.
# Model: simple cubic lattice, well -W(1-r^2/R^2)^2 in the sphere, zero outside,
# spin-orbit term xi0 (1-r^2/R^2) L.S. Hartree atomic units throughout.
import numpy as np
from math import factorial, pi, sqrt
from scipy.linalg import eigh
from scipy.special import spherical_jn, lpmv

A_LAT, R, W0, XI0, B_EXCH = 6.0, 2.5, 4.0, 0.1, 0.2
KMAX, LMAX, WINDOW = 3.0, 12, 3.0
OMEGA = A_LAT**3
NLM = (LMAX + 1)**2
E_PAR = [-1.8, -0.4] + [0.5] * (LMAX - 1)
nodes, weights = np.polynomial.legendre.leggauss(60)
r = R * (nodes + 1) / 2
wr = weights * R / 2 * r**2
shape = 1 - (r / R)**2


def block(l):
    return slice(l * l, (l + 1)**2)


def orbital_matrices(l):
    m = np.arange(-l, l + 1)
    raising = np.zeros((2 * l + 1, 2 * l + 1))
    for i in range(2 * l):
        raising[i + 1, i] = sqrt((l - m[i]) * (l + m[i] + 1))
    lx = (raising + raising.T) / 2
    ly = (raising - raising.T) / 2j
    return lx, ly, np.diag(m).astype(float)


SPIN = (np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([0.5, -0.5]))


def l_dot_s(l):
    return sum(np.kron(s, o) for s, o in zip(SPIN, orbital_matrices(l)))


def spin_angle_vectors(l, j):
    """Eigenvectors of J^2, found numerically from squared components."""
    dim = 2 * l + 1
    comps = [np.kron(np.eye(2), o) + np.kron(s, np.eye(dim))
             for s, o in zip(SPIN, orbital_matrices(l))]
    val, vec = np.linalg.eigh(sum(c @ c for c in comps))
    return vec[:, abs(val - j * (j + 1)) < 1e-8]


def harmonics(v):
    n = np.maximum(np.linalg.norm(v, axis=1), 1e-9)
    ct, ph = v[:, 2] / n, np.arctan2(v[:, 1], v[:, 0])
    out = np.empty((len(v), NLM), complex)
    for l in range(LMAX + 1):
        for m in range(l + 1):
            norm = sqrt((2*l + 1) / (4*pi) * factorial(l - m) / factorial(l + m))
            y = norm * lpmv(m, l, ct) * np.exp(1j * m * ph)
            out[:, l*l + l + m] = y
            if m:
                out[:, l*l + l - m] = (-1)**m * y.conj()
    return out


def radial_pair(l, energy, depth):
    """u and its energy derivative by power series; values and edge data."""
    c, d = [0.0, 0.0, 1.0], [0.0, 0.0, 0.0]   # two leading zeros are padding
    for k in range(1, 70):
        f = 2 * R**2 / (2 * k * (2 * k + 2 * l + 1))
        cn, dn = [(-depth - energy) * s[-1] + 2 * depth * s[-2] - depth * s[-3]
                  for s in (c, d)]
        new_d = f * (dn - c[-1])
        c.append(f * cn)
        d.append(new_d)
    coef = np.array([c[2:], d[2:]])
    power = l + 2 * np.arange(coef.shape[1])
    val = coef @ ((r / R)[None, :]**power[:, None])
    edge = np.array([coef.sum(1), coef @ power / R])
    norm = sqrt(np.sum(wr * val[0]**2))
    val, edge = val / norm, edge / norm
    mix = np.sum(wr * val[0] * val[1])
    val[1] -= mix * val[0]
    edge[:, 1] -= mix * edge[:, 0]
    return val, edge


def first_variation(kfrac, depth, window):
    g = np.arange(-4, 5)
    grid = np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
    K = 2 * pi / A_LAT * (grid + np.array(kfrac))
    K = K[np.linalg.norm(K, axis=1) < KMAX]
    kn = np.maximum(np.linalg.norm(K, axis=1), 1e-9)
    Y = harmonics(K)
    match = np.zeros((2, len(K), NLM), complex)
    rad, edges = [], []
    for l in range(LMAX + 1):
        val, edge = radial_pair(l, E_PAR[l], depth)
        wronskian = R**2 * (edge[0, 1]*edge[1, 0] - edge[0, 0]*edge[1, 1])
        assert abs(wronskian - 2) < 1e-7
        rhs = np.array([spherical_jn(l, kn * R),
                        kn * spherical_jn(l, kn * R, derivative=True)])
        ab = np.linalg.solve(edge, rhs)
        match[:, :, block(l)] = (4 * pi * 1j**l / sqrt(OMEGA)
                                 * ab[:, :, None] * Y[None, :, block(l)].conj())
        rad.append(val)
        edges.append(edge[0])
    x = np.maximum(np.linalg.norm(K[:, None] - K[None], axis=2) * R, 1e-6)
    theta = np.eye(len(K)) - 4 * pi * R**3 / OMEGA * spherical_jn(1, x) / x
    mult = 2 * np.arange(LMAX + 1) + 1
    en = np.repeat(E_PAR, mult)
    nd = np.repeat([np.sum(wr * v[1]**2) for v in rad], mult)
    a, b = match
    S = theta + a.conj() @ a.T + (b.conj() * nd) @ b.T
    H = (theta * kn**2 / 2 + (a.conj() * en) @ a.T + a.conj() @ b.T
         + (b.conj() * en * nd) @ b.T)
    assert abs(H - H.conj().T).max() < 1e-4   # limited by the cut at LMAX
    e, z = eigh((H + H.conj().T) / 2, (S + S.conj().T) / 2)
    z = z[:, e < window]
    coef = np.einsum('pgL,gn->pLn', match, z, optimize=True)
    return dict(e=e[e < window], z=z, coef=coef, rad=rad, edges=edges,
                theta=theta, K=K)


def overlaps(rad, l, weight):
    f = np.array([rad[0][l], rad[1][l]])
    return np.einsum('spr,tqr,r->sptq', f, f, wr * weight, optimize=True)


def second_variation(kfrac, exch, xi, window=WINDOW):
    fv = [first_variation(kfrac, W0 + s * exch, window) for s in (1, -1)]
    rad = [f['rad'] for f in fv]
    so = [[0, 0], [0, 0]]
    for l in range(1, LMAX + 1):
        X = overlaps(rad, l, shape)
        LS = l_dot_s(l).reshape(2, 2*l + 1, 2, 2*l + 1)
        for s in (0, 1):
            for t in (0, 1):
                so[s][t] = so[s][t] + np.einsum(
                    'pmi,pq,mk,qkj->ij', fv[s]['coef'][:, block(l)].conj(),
                    X[s, :, t], LS[s, :, t], fv[t]['coef'][:, block(l)],
                    optimize=True)
    H = np.diag(np.concatenate([f['e'] for f in fv])) + xi * np.block(so)
    e, c = np.linalg.eigh((H + H.conj().T) / 2)
    n_up = len(fv[0]['e'])
    parts = (c[:n_up], c[n_up:])
    D = np.array([np.einsum('pLn,nj->pLj', f['coef'], q, optimize=True)
                  for f, q in zip(fv, parts)])
    Z = [f['z'] @ q for f, q in zip(fv, parts)]
    inter = sum(np.einsum('gj,gj->j', z.conj(), fv[0]['theta'] @ z).real
                for z in Z)
    return dict(e=e, D=D, Z=Z, inter=inter, rad=rad, fv=fv, n_up=n_up)


def j_charges(D, rad, l, weight=1.0):
    """The closed formula; returns all parts for every state."""
    d = D[:, :, block(l)]
    dens = np.einsum('spmn,sptq,tqkn->smtkn', d.conj(),
                     overlaps(rad, l, weight), d, optimize=True)
    m = np.arange(-l, l + 1)
    up = np.einsum('mmn->mn', dens[0, :, 0]).real
    dn = np.einsum('mmn->mn', dens[1, :, 1]).real
    coh = [dens[0, i, 1, i + 1] for i in range(2 * l)]
    diag = ((l + 1 + m) @ up + (l + 1 - m) @ dn) / (2*l + 1)
    cross = np.zeros(D.shape[-1])
    for i in range(2 * l):
        cross += 2 * sqrt((l - m[i]) * (l + m[i] + 1)) * coh[i].real / (2*l + 1)
    plus = diag + cross
    return dict(plus=plus, minus=up.sum(0) + dn.sum(0) - plus, diag=diag,
                cross=cross, up=up, dn=dn, coh=coh)


# Projector from the formula against eigenvectors of J^2
worst = 0.0
for l in range(7):
    formula = (l_dot_s(l) + (l + 1) / 2 * np.eye(4*l + 2)) / (l + 0.5)
    v = spin_angle_vectors(l, l + 0.5)
    assert v.shape[1] == 2 * l + 2
    worst = max(worst, abs(formula - v @ v.conj().T).max())
assert worst < 1e-10

# Orbital matrices against -i r x grad acting on the harmonics (phase check)
pts = np.random.default_rng(1).normal(size=(20, 3))
h, l = 1e-4, 3
for axis in range(3):
    i, j = (axis + 1) % 3, (axis + 2) % 3
    turned = []
    for ang in (h, -h):
        q = pts.copy()
        q[:, i] = np.cos(ang) * pts[:, i] - np.sin(ang) * pts[:, j]
        q[:, j] = np.sin(ang) * pts[:, i] + np.cos(ang) * pts[:, j]
        turned.append(harmonics(q)[:, block(l)])
    numeric = -1j * (turned[0] - turned[1]) / (2 * h)
    assert abs(numeric - harmonics(pts)[:, block(l)]
               @ orbital_matrices(l)[axis]).max() < 1e-5

print(f"lattice constant {A_LAT} bohr, sphere radius {R} bohr")
print(f"well depth W {W0} hartree, xi0 {XI0} hartree")
print(f"plane-wave cutoff {KMAX} 1/bohr, largest l {LMAX}")
print(f"energy parameters l=0, 1, >=2: {E_PAR[:3]} hartree")
print(f"largest projector error, l=0..6: {worst:.1e}")

# Gamma point without exchange: symmetry demands pure j in the l=1 part
gam = second_variation((0, 0, 0), 0.0, XI0)
qg = j_charges(gam['D'], gam['rad'], 1)
p6 = np.where(qg['plus'] + qg['minus'] > 0.1)[0][:6]
assert qg['plus'][p6[:2]].max() < 1e-6 and qg['minus'][p6[2:]].max() < 1e-6
assert np.ptp(gam['e'][p6[:2]]) < 1e-7 and np.ptp(gam['e'][p6[2:]]) < 1e-7
print("Gamma, no exchange: energy (hartree), q(p1/2), q(p3/2) (electrons)")
for n in p6:
    print(f"  {gam['e'][n]:.5f}  {qg['minus'][n]:.5f}  {qg['plus'][n]:.5f}")
print(f"splitting at Gamma: {gam['e'][p6[2]] - gam['e'][p6[0]]:.5f} hartree")

# Turning the spin axis alone by 90 degrees about y spoils the analysis
pair = gam['D'][..., p6[:2]]
spun = np.array([pair[0] - pair[1], pair[0] + pair[1]]) / sqrt(2)
qs = j_charges(spun, gam['rad'], 1)
share = np.mean(qs['minus'] / (qs['minus'] + qs['plus']))
trace_rot = 1 + 2 * np.cos(pi / 2)
assert abs(share - (3 + 2 * trace_rot) / 9) < 1e-6
print(f"mean p1/2 share of that pair, spin axis turned 90 deg: {share:.5f}")

# General k with exchange
kfrac = (0.1, 0.2, 0.3)
mag = second_variation(kfrac, B_EXCH, XI0)
D, rad = mag['D'], mag['rad']
allq = [j_charges(D, rad, l) for l in range(LMAX + 1)]
total = sum(q['plus'] + q['minus'] for q in allq) + mag['inter']
assert abs(total - 1).max() < 1e-7
q1 = allq[1]
bands = np.arange(2, 8)
print(f"k = {kfrac} x 2pi/a; W up {W0 + B_EXCH}, W down {W0 - B_EXCH} hartree")
print(f"plane waves {len(mag['fv'][0]['K'])}; window {WINDOW} hartree keeps "
      f"{mag['n_up']} up, {len(mag['e']) - mag['n_up']} down states")
print("band, energy (hartree), then l=1 charges (electrons):")
print("  N_up, N_down, q(p1/2), q(p3/2), q(p3/2) with C dropped")
for n in bands:
    print(f"  {n+1} {mag['e'][n]:.5f} {q1['up'][:, n].sum():.5f} "
          f"{q1['dn'][:, n].sum():.5f} {q1['minus'][n]:.5f} "
          f"{q1['plus'][n]:.5f} {q1['diag'][n]:.5f}")

# Featured state: the one where the spin-flip term matters most
n = bands[np.argmax(abs(q1['cross'][bands]))]
im = int(np.argmax([abs(c[n]) for c in q1['coh']]))
phase = D[0, 0, 1 + im, n] / abs(D[0, 0, 1 + im, n])
up_ab, dn_ab = D[0, :, 1 + im, n] / phase, D[1, :, 2 + im, n] / phase
X = overlaps(rad, 1, 1.0)
print(f"featured band {n+1}; coefficients of u, udot (udot in hartree):")
print(f"  m={im-1} up:   {up_ab[0]:.5f}, {up_ab[1]:.5f}")
print(f"  m={im} down: {dn_ab[0]:.5f}, {dn_ab[1]:.5f}")
print(f"  <udot|udot> up {X[0,1,0,1]:.5f}, down {X[1,1,1,1]:.5f} hartree^-2")
print(f"  <u_up|u_dn> {X[0,0,1,0]:.5f}; <u_up|udot_dn> {X[0,0,1,1]:.5f}, "
      f"<udot_up|u_dn> {X[0,1,1,0]:.5f} hartree^-1")
print(f"  <udot_up|udot_dn> {X[0,1,1,1]:.5f} hartree^-2")
print("  N_m up, m=-1,0,1:  ", *[f"{v:.5f}" for v in q1['up'][:, n]], "electrons")
print("  N_m down, m=-1,0,1:", *[f"{v:.5f}" for v in q1['dn'][:, n]], "electrons")
print("  Re C_m, m=-1,0:    ", *[f"{c[n].real:.5f}" for c in q1['coh']], "electrons")
print(f"  diagonal part {q1['diag'][n]:.5f}, spin-flip part "
      f"{q1['cross'][n]:.5f} electrons")
print(f"  interstitial charge {mag['inter'][n]:.5f} electrons")

# Charges from the definition: real-space spinor and spin-angle functions
ct, wt = np.polynomial.legendre.leggauss(20)
phi = 2 * pi * np.arange(40) / 40
CT, PH = [g.ravel() for g in np.meshgrid(ct, phi, indexing='ij')]
w_ang = np.repeat(wt, 40) * 2 * pi / 40
ST = np.sqrt(1 - CT**2)
unit = np.array([ST * np.cos(PH), ST * np.sin(PH), CT]).T
Y = harmonics(unit)
psi, mismatch, size = [], 0.0, 0.0
for s in (0, 1):
    g = np.zeros((len(r), NLM), complex)
    surf = np.zeros(NLM, complex)
    for l in range(LMAX + 1):
        g[:, block(l)] = rad[s][l].T @ D[s, :, block(l), n]
        surf[block(l)] = mag['fv'][s]['edges'][l] @ D[s, :, block(l), n]
    psi.append(g @ Y.T)
    outside = (np.exp(1j * R * unit @ mag['fv'][s]['K'].T)
               @ mag['Z'][s][:, n] / sqrt(OMEGA))
    mismatch = max(mismatch, abs(outside - Y @ surf).max())
    size = max(size, abs(outside).max())
assert mismatch < 5e-3 * size             # limited by the cut at LMAX
dev = 0.0
for l in range(4):
    for j, key in ((l + 0.5, 'plus'), (l - 0.5, 'minus')):
        if j < 0:
            continue
        direct = 0.0
        for v in spin_angle_vectors(l, j).T:
            v = v.reshape(2, 2*l + 1)
            F = sum(psi[s] @ (w_ang * (Y[:, block(l)] @ v[s]).conj())
                    for s in (0, 1))
            direct += np.sum(wr * abs(F)**2)
        dev = max(dev, abs(direct - allq[l][key][n]))
assert dev < 1e-8
print(f"surface mismatch / largest amplitude: {mismatch/size:.1e}")
print(f"largest charge error against quadrature, l=0..3: {dev:.1e} electrons")

# Energy derivative with respect to xi0 from weighted j charges
step = 1e-4
hi = second_variation(kfrac, B_EXCH, XI0 + step)['e'][n]
lo = second_variation(kfrac, B_EXCH, XI0 - step)['e'][n]
slope = (hi - lo) / (2 * step)
from_q = 0.0
for l in range(LMAX + 1):
    q = j_charges(D, rad, l, shape)
    from_q += l / 2 * q['plus'][n] - (l + 1) / 2 * q['minus'][n]
assert abs(slope - from_q) < 1e-5
print(f"d(energy)/d(xi0): differences {slope:.6f}, j charges {from_q:.6f}")

# Baseline without spin-orbit coupling, and effect of the energy window
bare = second_variation(kfrac, B_EXCH, 0.0)
qb = j_charges(bare['D'], bare['rad'], 1)
base = (qb['plus'] / (qb['plus'] + qb['minus']))[bands]
assert abs(base - 2 / 3).max() < 1e-6
print(f"p3/2 share without spin-orbit: {base.min():.5f} to {base.max():.5f}")
full = second_variation(kfrac, B_EXCH, XI0, window=1e9)
qf = j_charges(full['D'], full['rad'], 1)
print(f"featured band, all states kept: energy change "
      f"{full['e'][n] - mag['e'][n]:.1e} hartree,")
print(f"  q(p3/2) change {qf['plus'][n] - q1['plus'][n]:.1e} electrons")
print("tests ok")
```

Printed output:

```
lattice constant 6.0 bohr, sphere radius 2.5 bohr
well depth W 4.0 hartree, xi0 0.1 hartree
plane-wave cutoff 3.0 1/bohr, largest l 12
energy parameters l=0, 1, >=2: [-1.8, -0.4, 0.5] hartree
largest projector error, l=0..6: 1.6e-15
Gamma, no exchange: energy (hartree), q(p1/2), q(p3/2) (electrons)
  -0.53879  0.96834  -0.00000
  -0.53879  0.96834  0.00000
  -0.44223  -0.00000  0.96301
  -0.44223  0.00000  0.96301
  -0.44223  0.00000  0.96301
  -0.44223  -0.00000  0.96301
splitting at Gamma: 0.09656 hartree
mean p1/2 share of that pair, spin axis turned 90 deg: 0.55556
k = (0.1, 0.2, 0.3) x 2pi/a; W up 4.2, W down 3.8 hartree
plane waves 98; window 3.0 hartree keeps 58 up, 57 down states
band, energy (hartree), then l=1 charges (electrons):
  N_up, N_down, q(p1/2), q(p3/2), q(p3/2) with C dropped
  3 -0.61510 0.92776 0.03998 0.81192 0.15583 0.33712
  4 -0.59581 0.89631 0.05663 0.54900 0.40394 0.61629
  5 -0.54058 0.96467 0.00021 0.00189 0.96299 0.96357
  6 -0.40737 0.05397 0.89321 0.39986 0.54732 0.34139
  7 -0.39602 0.04012 0.88017 0.14508 0.77521 0.59835
  8 -0.35499 0.00041 0.94719 0.00523 0.94236 0.94039
featured band 4; coefficients of u, udot (udot in hartree):
  m=0 up:   0.91515+0.00000j, -0.17860-0.00000j
  m=1 down: -0.23779-0.00000j, -0.00559+0.00001j
  <udot|udot> up 1.82665, down 1.31240 hartree^-2
  <u_up|u_dn> 0.95808; <u_up|udot_dn> 0.32653, <udot_up|u_dn> -0.38678 hartree^-1
  <udot_up|udot_dn> 1.48153 hartree^-2
  N_m up, m=-1,0,1:   0.00049 0.89576 0.00006 electrons
  N_m down, m=-1,0,1: 0.00001 0.00003 0.05659 electrons
  Re C_m, m=-1,0:     -0.00013 -0.22511 electrons
  diagonal part 0.61629, spin-flip part -0.21235 electrons
  interstitial charge 0.04661 electrons
surface mismatch / largest amplitude: 1.7e-04
largest charge error against quadrature, l=0..3: 4.8e-15 electrons
d(energy)/d(xi0): differences -0.229885, j charges -0.229885
p3/2 share without spin-orbit: 0.66667 to 0.66667
featured band, all states kept: energy change -8.8e-06 hartree,
  q(p3/2) change -5.0e-05 electrons
tests ok
```
